The adiabatic-connection fluctuation-dissipation formula and the RPA correlation energy, part 2

The random-phase approximation (RPA) correlation energy is evaluated and tested in Hartree atomic units (lattice integrals are sums; primes mark r′).

H_λ (kinetic T, interaction λW, potential v_λ) has ground state Ψ_λ, energy E_λ and fixed density n; n̂ = n + δn̂; v₁ = v_ext, v₀ = v_s (Kohn–Sham).

F_λ = ⟨Ψ_λ|T + λW|Ψ_λ⟩ = E_λ − ∫v_λ n dr.  (4)

dF_λ/dλ = ⟨W⟩_λ.  (6)

At λ₁ < λ₂, ⟨W⟩ obeys

(λ₂ − λ₁)(W₂ − W₁) ≤ 0.  (8)

With Kohn–Sham kinetic energy T_s, Hartree energy U: F₁ = T_s + U + E_xc, W_xc(λ) = ⟨W⟩_λ − U, E_c = E_xc − E_x = ∫₀¹W_c(λ)dλ, T_c = E_c − W_c(1).

At fixed v_ext (non-interacting energy E°),

∫⟨W⟩dλ − U − E_xc = T_s + ∫v_ext n dr − E° ≥ 0.  (9)

Field operators ψ_σ:

W = ½ Σ_σσ′ ∬ v(r,r′) ψ†_σ(r) ψ†_σ′(r′) ψ_σ′(r′) ψ_σ(r).  (10)

W = ½ ∬ v(r,r′) [n̂(r)n̂(r′) − δ(r−r′) n̂(r)].  (11)

Excitation m: energy Ω_m, amplitude A_m = ⟨m|n̂|0⟩.

χ_λ(r,r′;iω) = −2 Σ_{m≠0} Ω_m A_m(r)A_m(r′)/(Ω_m² + ω²).  (15)

∫₀^∞ Ω dω/(Ω² + ω²) = ∫₀^∞ dx/(1 + x²) = π/2.  (16)

⟨δn̂(r)δn̂(r′)⟩_λ = −(1/π) ∫₀^∞ χ_λ(r,r′;iω) dω.  (17)

E_xc = ½ ∫₀¹dλ ∬ v(r,r′) [ −(1/π)∫₀^∞dω χ_λ(r,r′;iω) − n(r)δ(r−r′) ].  (18)

The bracket, pair density P_λ minus nn′, is n(r) times the hole (integral −1).

Orbitals φ_i occupied, φ_a unoccupied; Δ_ia = ε_a − ε_i; g counts identical spin channels; γ(r,r′) = Σ_iφ_i(r)φ_i(r′).

χ₀(r,r′;iω) = −2g Σ_ia Δ_ia φ_i(r)φ_a(r)φ_i(r′)φ_a(r′)/(Δ_ia² + ω²).  (19)

W_xc(0) = E_x = −(g/2) ∬ v(r,r′) γ(r,r′)².  (21)

f_xc^λ(iω) = χ₀⁻¹ − χ_λ⁻¹ − λv.  (23)

RPA: f_xc^λ = 0.

χ_λ = χ₀ + λχ₀vχ_λ,  χ_λ = (1 − λχ₀v)⁻¹χ₀.  (25)

For positive definite v, Π = v^½χ₀v^½ has eigenvalues −a_k(ω):

E_c^RPA = (1/2π) ∫₀^∞dω Σ_k [ln(1 + a_k(ω)) − a_k(ω)].  (29)

E_c^RPA = (1/2π) ∫₀^∞dω Tr[ ln(1 − χ₀(iω)v) + χ₀(iω)v ],  E_xc^RPA = E_x + E_c^RPA.  (30)

W_c^RPA(λ) = −(1/2π) ∫₀^∞dω Σ_k λa_k²/(1 + λa_k).  (31)

The ring series in v has convergence radius 1/max a_k(0).

**9. Pair space and the plasmon formula**

Let p = (ia) label the occupied-unoccupied pairs, let P be the map whose columns are the products φ_iφ_a, and let Δ and D(ω) be diagonal matrices with entries Δ_p and D_p = Δ_p/(Δ_p² + ω²). Equation (19) reads χ₀ = −2gPDPᵀ. The matrix K = PᵀvP has the elements

K_{ia,jb} = (ia|jb) = ∬φ_i(r)φ_a(r) v(r,r′) φ_j(r′)φ_b(r′).  (32)

Write −χ₀v = XY with X = 2gPD^½ and Y = D^½Pᵀv. For rectangular X and Y, consider the block matrix with rows (1, −sX) and (Y, 1). Subtracting Y times the first row from the second makes it block triangular with determinant det(1 + sYX). Adding sX times the second row to the first gives det(1 + sXY). The two polynomials in s are equal, so XY and YX have the same non-zero eigenvalues with the same multiplicities. Zero eigenvalues contribute nothing to (29). The a_k may therefore be taken from

M(ω) = YX = 2g D^½ K D^½,  (33)

and (29) becomes (1/2π)∫[ln det(1 + M) − Tr M]dω.

The determinant factorizes. First, 1 + M = D^½(D⁻¹ + 2gK)D^½. Second, D⁻¹ = Δ^{−½}(Δ² + ω²)Δ^{−½}, so D⁻¹ + 2gK = Δ^{−½}(ω² + C)Δ^{−½}, where

C = Δ² + 2gΔ^½KΔ^½  (34)

is symmetric, positive definite and independent of ω. Call its eigenvalues Ω_p². The determinant is Π_pD_p · Π_p(1/Δ_p) · Π_p(ω² + Ω_p²), and D_p/Δ_p = 1/(Δ_p² + ω²), so

det(1 + M) = Π_p (Ω_p² + ω²)/(Δ_p² + ω²).  (35)

Each Ω_p that differs from every Δ_q makes the determinant vanish at ω = ±iΩ_p and is therefore a pole of the RPA response at full coupling. An Ω_p can also equal a Δ_q. For a combination u of degenerate pairs with Ku = 0, Cu = Δ²u, the factor cancels in (35), and Pu = 0 because v is positive definite, so that mode carries no density and is not a pole. The integral J(Ω) = ∫₀^∞ln[(Ω² + ω²)/(Δ² + ω²)]dω has dJ/dΩ = ∫2Ωdω/(Ω² + ω²) = π by (16), and J(Δ) = 0, so J = π(Ω − Δ). The trace term gives ∫Tr M dω = 2gΣ_pK_pp∫D_pdω = πg Tr K. Dividing by 2π,

E_c^RPA = ½ [Σ_pΩ_p − Σ_p(Δ_p + gK_pp)] = ½ [Σ_pΩ_p − Tr A],  A = Δ + gK.  (36)

The same frequencies solve the eigenproblem Ax + By = Ωx, −Bx − Ay = Ωy with B = gK. Adding the two equations gives (A − B)(x − y) = Ω(x + y), and subtracting them gives (A + B)(x + y) = Ω(x − y). With A − B = Δ and A + B = Δ + 2gK this yields Δ(Δ + 2gK)(x + y) = Ω²(x + y), and Δ(Δ + 2gK) = Δ^½CΔ^{−½} is similar to C.

Equation (36) is a change of zero-point energy. Each pair acts as an oscillator of frequency Δ_p, the interaction couples the oscillators and shifts ½ΣΔ to ½ΣΩ, and the first-order part ½g Tr K of the shift is removed because it belongs with exchange and the δ-term. For a single pair, Ω = √(Δ² + 2gΔK). Expanding for gK ≪ Δ gives Ω ≈ Δ + gK − g²K²/(2Δ) and E_c ≈ −g²K²/(4Δ). As Δ → 0 this second-order value diverges, while (36) stays finite and tends to −gK/2.

**10. Weak coupling and what the RPA omits**

Since ln(1 + a) − a = −∫₀^a s ds/(1 + s) and 0 ≤ s/(1 + s) ≤ s, each term of (29) lies between −a²/2 and 0. The lower value is the leading term in powers of v. From (33), Σa_k² = Tr M² = 4g²Σ_pqD_pD_qK_pq². Partial fractions give 1/[(α² + ω²)(β² + ω²)] = [1/(α² + ω²) − 1/(β² + ω²)]/(β² − α²), whose integral is (π/2)(1/α − 1/β)/(β² − α²) = π/[2αβ(α + β)]. Thus ∫D_pD_qdω = π/[2(Δ_p + Δ_q)], and −(1/4π)·4g²·(π/2) = −g²/2:

E₂^dir = −(g²/2) Σ_{ia,jb} (ia|jb)²/(Δ_ia + Δ_jb) ≤ E_c^RPA ≤ 0.  (37)

From (31), the initial slope of W_c^RPA is −(1/2π)∫Σa²dω = 2E₂^dir.

The exact slope comes from perturbation theory about λ = 0. Write v_λ = v_s − λu + λ²w + …, so that H_λ = H₀ + λ(W − û) + λ²ŵ + …, with û = ∫u n̂ and ŵ = ∫w n̂. The λ² term of E_λ is ⟨ŵ⟩₀ + E^GL2, where

E^GL2 = −Σ_{m≠0} |⟨m|W − û|0⟩|²/Ω_m  (38)

is the second-order Görling–Levy energy. The λ² term of ∫v_λn is ∫wn = ⟨ŵ⟩₀, which cancels in (4). The λ term of F_λ is ⟨W⟩₀ = U + E_x. So F_λ = T_s + λ(U + E_x) + λ²E^GL2 + …, and (6) gives

W_xc(λ) = E_x + 2λE^GL2 + O(λ²).  (39)

In spin orbitals W = ½Σ(pr|qs)c†_pc†_qc_sc_r. Its matrix element with the double excitation c†_ac†_bc_jc_i|0⟩ takes (p,q) = (a,b) or (b,a) and (r,s) = (i,j) or (j,i), with a minus sign for each swap. The four terms with the factor ½ give (ia|jb) − (ib|ja). Each double excitation occurs four times in an unrestricted sum over i, j, a, b, so the doubles give −¼Σ[(ia|jb) − (ib|ja)]²/(Δ_ia + Δ_jb). The two squares are equal after relabelling a ↔ b, which leaves −½Σ(ia|jb)²/(…) + ½Σ(ia|jb)(ib|ja)/(…). In the first sum i shares its spin with a and j with b, giving g² spin choices, and this reproduces E₂^dir. In the second all four spins are equal, giving g choices:

E₂^exch = +(g/2) Σ (ia|jb)(ib|ja)/(Δ_ia + Δ_jb).  (40)

For a single excitation, one creation operator makes a, one annihilation operator removes i, and the other two act on the same occupied spin orbital k, giving Σ_k[(ia|kk) − (ik|ka)]. The first part is the Hartree potential v_H and the second is the Fock operator Σ_x(r,r′) = −v(r,r′)γ(r,r′). With u = v_H + v_x the element is ⟨a|Σ_x − v_x|i⟩, and

E₂^sing = −g Σ_ia ⟨a|Σ_x − v_x|i⟩²/Δ_ia.  (41)

The local potential v_x is fixed by requiring that the first-order density change vanish: Σ_iaφ_i(r)φ_a(r)⟨a|Σ_x − v_x|i⟩/Δ_ia = 0. This is the exchange-only optimized-effective-potential equation, and it is also the condition that (41) be stationary with respect to v_x(r), so v_x is the weighted least-squares fit of Σ_x by a local potential. In total E^GL2 = E₂^dir + E₂^exch + E₂^sing. The RPA keeps the first term only. For a system with a gap, where the expansion in powers of λ exists, it is therefore not exact even at the leading order of correlation, unless the two omitted terms happen to cancel. Without a gap E₂^dir can diverge, as the single pair with Δ → 0 showed, and this comparison does not apply.

With one occupied orbital, (ib|ja) = (ia|jb) at i = j, and Σ_xφ₁ = −φ₁∫vφ′₁² is local, so (41) vanishes. Then E₂^exch/E₂^dir = −1/g. For a two-electron singlet the direct term is exactly twice E^GL2. For one electron the two terms cancel, as they must: W in the form (10) annihilates one-electron states, so χ_λ = χ₀, E_c = 0, and (23) gives f_xc^λ = −λv. The RPA drops this kernel, and (29) is strictly negative whenever some a_k is non-zero. This is a self-correlation error. It also shows that the RPA pair density can be negative. For one electron P₀ = 0, so W_c^RPA = ½∬vP_λ^RPA, and a negative value with v(r,r′) > 0 requires P_λ^RPA < 0 somewhere.

The large-frequency tail depends on the basis. In a finite basis, for ω far above the largest Δ, D_p → Δ_p/ω² and M → (C − Δ²)/ω², whose eigenvalues are at most Ω_max²/ω², with Ω_max the largest Ω_p. Since C − Δ² is positive semidefinite, Ω_max is at least the largest Δ_p, and it is much larger for a pair with gK ≫ Δ. For ω far above Ω_max every a_k is small, and the integrand −Tr M²/4π falls as ω⁻⁴, with relative corrections of order (Ω_max/ω)². A complete basis in continuous space has no largest Δ. In the uniform gas at ω far above the Fermi energy the relevant wavevectors have ε_q = q²/2 of order ω, the excitation energy is close to ε_q, and (19) gives χ₀ ≈ −2nε_q/(ε_q² + ω²). Then Σa² per volume is proportional to ∫q²dq q⁻⁴ε_q²/(ε_q² + ω²)², and the substitution q = ω^½x shows that this scales as ω^{3/2−4} = ω^{−5/2}. For the uniform gas with the Coulomb interaction, an ω⁻⁴ law is therefore a property of a truncated basis.

**11. A four-site chain: the exact formula**

The numerical check supplies all the numbers that follow. The first system is small enough for every step of the exact derivation to be carried out without approximation. Four electrons, two of each spin, move on an open chain of four sites with hopping −t, t = 1 Ha, and interact through v_ij = U₀/√(1 + (i−j)²) with U₀ = 2 Ha, so the first row of v is 2.0000, 1.4142, 0.8944, 0.6325 Ha. The external potential is (−1, 0.5, −0.5, 1) Ha. On a lattice the orbital basis is complete and v_ii is finite, so the δ-term can be tested as well. The program builds W from the operator form (10) and asserts that it equals (11).

Exact diagonalization gives E₁ = 1.75396 Ha and the density (1.72828, 0.39698, 1.30536, 0.56937). Inverting this density at λ = 0 gives v_s = (−0.90955, 1.06812, −0.39315, 0.23458) Ha, with the free constant chosen to make the mean zero, and Kohn–Sham levels −1.65179, −1.02788, 0.70641, 1.97327 Ha. The gap is 0.70641 + 1.02788 = 1.73429 Ha. The kinetic energy is T_s = −3.83177 Ha, negative because the lattice operator consists of hopping alone. With Σv_ext n = −1.61310 Ha and U = 10.76934 Ha the definition gives

E_xc = 1.75396 + 3.83177 + 1.61310 − 10.76934 = −3.57051 Ha,  (42)

or −3.570503 Ha without the rounding of the four terms. A response function serves only to steer the density inversion, and the converged number does not depend on it.

The spectral form (15) is tested against real-time dynamics. A potential εδ(t) on the first site multiplies the state by exp(−iεn̂₁), the Schrödinger equation is integrated numerically, and the density change is Laplace transformed at ω = 1 Ha. Both routes give (−0.143592, 0.117019, −0.007450, 0.034022) Ha⁻¹ for the first column of χ₁. The diagonal element is negative, as negative semidefiniteness demands. The signs of the other elements are not fixed by it, but the four sum to zero within rounding, as particle conservation demands. The program also asserts (17) element by element against the ground-state covariance of the site occupations, and the four hole sums come out as −1.000000.

At λ = 0.5 a finite difference of F_λ, with the density inverted at each point, gives 7.198321 Ha, equal to ⟨W⟩ as (6) requires, so W_xc(0.5) = 7.198321 − 10.769337 = −3.571016 Ha. The values at λ = 0, 0.5 and 1 are −3.551021, −3.571016 and −3.587922 Ha, and the decrease (8) is asserted over all quadrature points. The full double integral (18), over imaginary frequency and over λ, gives −3.570503 Ha, in agreement with the definition to all printed digits. The curve is smooth enough that Simpson's rule on three points comes close:

[−3.551021 + 4(−3.571016) − 3.587922]/6 = −3.570501 Ha.  (43)

The value at λ = 0 equals E_x from (21), −3.551021 Ha, and the exact correlation energy is E_c = −0.019483 Ha. The split into potential and kinetic parts reads W_xc(1) + T_c = −3.587922 + 0.017418 = −3.570504 Ha. Holding v_ext fixed along the path gives −3.409827 Ha instead. The excess, −3.409827 + 3.570503 = 0.160676 Ha, equals the right side of (9), as asserted, and is 0.160676/0.019483 = 8.2 times the magnitude of E_c in this model.

For the RPA, (25) is tested at λ = 0.6 and ω = 1 Ha against numerical propagation of the time-dependent Hartree equations after the same kick, and both give (−0.141498, 0.110166, −0.002103, 0.033435) Ha⁻¹. Numerical λ-integration of the Dyson solution, the matrix logarithm of (30) in site space and the plasmon formula (36) all give

E_c^RPA = −0.030556 Ha.  (44)

This lies between E₂^dir = −0.036282 Ha and zero, as (37) requires. The error is −0.030556 + 0.019483 = −0.011073 Ha, or 57% of the exact correlation energy. The second-order analysis shows that the error is present from the start of the path. The three parts sum to −0.036282 + 0.016841 − 0.002359 = −0.021800 Ha, and twice this matches the slope −0.043601 Ha found by differencing the exact ⟨W⟩_λ about λ = 0, which tests (39) with the sum of the three terms in (37), (40) and (41). The RPA slope is 2(−0.036282) = −0.072564 Ha, too steep by the factor 0.072564/0.043601 = 1.66. The omitted exchange term is 0.016841/0.036282 = 46% of the direct term in magnitude and of opposite sign, and the omitted singles term is smaller and negative.

**12. The hydrogen molecule and the hydrogen atom**

The second system is H₂ at a bond length of 1.4 bohr, with PBE orbitals and eigenvalues in the cc-pVTZ basis: 28 basis functions, one occupied orbital and 27 pairs, g = 2. Two departures from the exact framework must be kept in mind. The PBE orbitals stand in for the exact Kohn–Sham orbitals, and no basis-set convergence has been attempted, so all energies refer to this basis. The highest occupied and lowest unoccupied levels are −0.38122 and 0.04320 Ha, so the Δ_p range from 0.42442 Ha up to 6.83772 Ha.

At ω = 0 the three largest eigenvalues of M are 1.019872, 0.583780 and 0.439628, with Σa = 3.615370 and Σln(1 + a) = 2.983089. The integrand of (29) is

(2.983089 − 3.615370)/2π = −0.632281/6.283185 = −0.100631.  (45)

At ω = 1 Ha it is (1.720936 − 1.849257)/2π = −0.020423, and at ω = 4 Ha it is (0.521476 − 0.529920)/2π = −0.001344. At ω = 0 the largest eigenvalue alone supplies ln(2.019872) − 1.019872 = −0.3168, half of the total, against its second-order value −a²/2 = −0.5201. At ω = 4 Ha the three largest eigenvalues, 0.0564, 0.0548 and 0.0478, are small and nearly equal, and since ln(1 + a) − a = −(a²/2)(1 − 2a/3 + …) the second-order term is off by less than 4% of itself. In this molecule the higher rings matter most at low frequency, where the a_k are largest.

The largest eigenvalue exceeds one. By the root test of section 8 the ring series has radius of convergence 1/1.019872 = 0.98 in the interaction strength, so for this molecule, with these orbitals and this basis, the expansion in rings diverges at the physical coupling, although only marginally. The closed form (30) is unaffected.

Between ω = 1 and 4 Ha the integrand falls by 0.020423/0.001344 = 15, far less than the factor 4⁴ = 256 of the asymptotic law, which needs at least ω ≫ 6.84 Ha, a condition not met there. Between 500 and 1000 Ha the ratio is 15.998, and its agreement with 2⁴ = 16 is asserted. The relative shortfall, (16 − 15.99798)/16 = 1.3 × 10⁻⁴, is of the order of (6.84/500)² = 1.9 × 10⁻⁴.

Four routes are compared: the eigenvalue form (29) in pair space, the plasmon formula (36) from the unsymmetric eigenproblem, the determinant of 1 − Π in a space built by factorizing the two-electron integrals over basis-function products, and numerical λ-integration of the Dyson solution. All give

E_c^RPA = −0.075474 Ha = −2.05 eV.  (46)

The second-order direct value is −0.095965 Ha, below (46) as (37) requires. Along the path W_c^RPA(0.5) = −0.078951 Ha and W_c^RPA(1) = −0.136545 Ha, whereas the initial slope 2(−0.095965) continued linearly would reach −0.1919 Ha at λ = 1, which displays the convexity found from (31). The kinetic part is T_c^RPA = −0.075474 + 0.136545 = 0.061071 Ha. With E_x = −0.656971 Ha from the occupied orbital, E_xc^RPA = −0.656971 − 0.075474 = −0.732445 Ha, so the trace (30) is about a tenth of the exchange-correlation energy here.

The total energy is E_EXX + E_c^RPA, where E_EXX is the Hartree–Fock energy expression, nuclear repulsion included, evaluated on the PBE determinant: −1.132183 − 0.075474 = −1.207657 Ha. The self-consistent Hartree–Fock energy is −1.132961 Ha, and full configuration interaction (FCI) in the same basis gives −1.172335 Ha. The RPA total lies below the exact energy of the basis by 0.035322 Ha, so the RPA is not variational. The amount needed to bring E_EXX to the FCI value is −0.040152 Ha. The RPA supplies 0.075474/0.040152 = 1.88 times that, an error of 88% relative to the needed amount. For a two-electron singlet the factor at second order is exactly 2, by (40) with one occupied orbital. At full coupling, higher orders and the use of PBE orbitals enter as well, and this calculation does not separate their contributions to the factor 1.88.

The hydrogen atom at the same level, spin-unrestricted with g = 1, isolates the self-correlation error. The exact correlation energy is zero. The logarithmic and plasmon forms agree, as asserted, on

E_c^RPA(H) = −0.018249 Ha = −0.50 eV.  (47)

Two separate atoms carry 2(−0.018249) = −0.036498 Ha of spurious correlation, close to the error −0.035322 Ha of the molecule. This suggests that much of the error cancels in the binding energy, but the comparison omits the deviation of the atomic E_EXX from the exact atomic energy in the basis, which was not computed, and it concerns this one molecule at this one geometry.

Numbers as computed

```
chain t, U0: 1.000000 2.000000 Ha
v_ij first row: 2.000000 1.414214 0.894427 0.632456 Ha
v_ext: -1.000000 0.500000 -0.500000 1.000000 Ha
density: 1.728284 0.396979 1.305364 0.569374 electrons
v_s (zero mean): -0.909550 1.068118 -0.393149 0.234581 Ha
KS eigenvalues: -1.651791 -1.027884 0.706410 1.973265 Ha
E ground: 1.753958 Ha
Ts: -3.831772 Ha
sum v_ext n: -1.613103 Ha
U Hartree: 10.769337 Ha
chi_1(i,0;i1) spectral: -0.143592 0.117019 -0.007450 0.034022 1/Ha
chi_1(i,0;i1) real time: -0.143592 0.117019 -0.007450 0.034022 1/Ha
chi_RPA l=0.6 (i,0;i1) Dyson: -0.141498 0.110166 -0.002103 0.033435 1/Ha
chi_RPA l=0.6 (i,0;i1) TD Hartree: -0.141498 0.110166 -0.002103 0.033435 1/Ha
hole sums: -1.000000 -1.000000 -1.000000 -1.000000 electrons
dF/dl and <W> at l=0.5: 7.198321 7.198321 Ha
Wxc at l=0, 0.5, 1: -3.551021 -3.571016 -3.587922 Ha
Exc definition, ACFD: -3.570503 -3.570503 Ha
fixed-v_ext integral, its excess: -3.409827 0.160676 Ha
Ex, exact Ec, Tc: -3.551021 -0.019483 0.017418 Ha
Ec RPA Dyson, logm, plasmon: -0.030556 -0.030556 -0.030556 Ha
E2 direct, exchange, singles: -0.036282 0.016841 -0.002359 Ha
dWxc/dl at 0: numeric, 2*GL2: -0.043601 -0.043601 Ha
H2 bond length: 1.400000 bohr
H2 basis functions, occupied-virtual pairs: 28 27
PBE HOMO, LUMO, largest gap: -0.381217 0.043199 6.837723 Ha
w=0 Ha top a_k, sum a, sum ln(1+a): 1.019872 0.583780 0.439628 3.615370 2.983089 (pure)
w=0 Ha integrand with 1/2pi: -0.100631 (pure)
w=1 Ha top a_k, sum a, sum ln(1+a): 0.318153 0.236606 0.211805 1.849257 1.720936 (pure)
w=1 Ha integrand with 1/2pi: -0.020423 (pure)
w=4 Ha top a_k, sum a, sum ln(1+a): 0.056441 0.054824 0.047829 0.529920 0.521476 (pure)
w=4 Ha integrand with 1/2pi: -0.001344 (pure)
tail ratio w=500/1000 Ha: 15.997977 (pure)
Wc RPA at l=0.5, 1: -0.078951 -0.136545 Ha
Tc RPA = Ec - Wc(1): 0.061071 Ha
H2 Ec RPA log, plasmon, AO-pair, l-quad: -0.075474 -0.075474 -0.075474 -0.075474 Ha
H2 Ec RPA: -2.053742 eV
H2 E2 direct: -0.095965 Ha
H2 Ex, Exc RPA: -0.656971 -0.732445 Ha
E EXX at PBE, E RPA total: -1.132183 -1.207657 Ha
E HF, E FCI: -1.132961 -1.172335 Ha
E FCI - E EXX, E RPA - E FCI: -0.040152 -0.035322 Ha
H atom Ec RPA: -0.018249 Ha
H atom Ec RPA: -0.496580 eV
```
